**Optimal snapshots per quench: test program and example**

At fixed total cost, the variance of an amorphous average is smallest at m* = sqrt[(Q/S)(W/B)] snapshots per quench. Q and S are the costs of a quench and a snapshot; B and W are the variances between and within quenches. The program asserts the variance law by exact enumeration of a small non-Gaussian population, the completed square by symbolic algebra, and the optimum and whole-number rule by numerical search. It also asserts the bound on unequal allocations by dynamic programming, the correlated-snapshot formula by direct matrix sums, and the campaign and pilot variances by random simulation. For rough chosen inputs in the regime of amorphous hafnium dioxide, the output gives m* = 5.54, a best whole number of 6, and a standard error of 24.5 meV for 23 quenches. Six is only marginally better than five, and this order holds when every snapshot, including the first, is charged one spacing of dynamics. At a spacing of 1 ps, exponential correlation with a time of 0.3 or 1 ps gives a best number of 6 or 7. At 400 K it stays at 6 for classical harmonic motion with linear gap coupling. An assumed quench-rate bias of 50 meV exceeds the statistical error.

## Numerical verification

```python
"""
Optimal number of snapshots per independent melt-quench run.

Result under test: for a property X = mu + (quench offset) + (thermal part),
with variance B between quenches and W within a quench, cost Q per quench
and S per snapshot, the variance of the grand mean at fixed total cost is
least at   m_opt = sqrt((Q/S)*(W/B))   snapshots per quench.

F(m) = (B + W/m)*(Q + m*S) is variance times total cost.
Energies are in eV, costs in core-hours, times in ps.
All example inputs are rough chosen values for amorphous HfO2 band gaps.
"""
from fractions import Fraction
from itertools import product
import math
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12345)


def cost_times_variance(m, B, W, Q, S):
    return (B + W / m) * (Q + m * S)


def optimal_m(B, W, Q, S):
    return math.sqrt(Q / S * W / B)


def integer_m(m_opt_squared):
    """Smallest positive integer m with m(m+1) >= m_opt^2."""
    m = 1
    while m * (m + 1) < m_opt_squared:
        m += 1
    return m


# ---- Variance law: exact enumeration, unequal thermal variances ----------
# Each quench type: probability, equally likely snapshot values.
types = [(Fraction(1, 2), [0, 2]),
         (Fraction(1, 3), [1, 5, 6]),
         (Fraction(1, 6), [7])]
type_means = [Fraction(sum(v), len(v)) for _, v in types]
grand = sum(p * t for (p, _), t in zip(types, type_means))
B_pop = sum(p * (t - grand) ** 2 for (p, _), t in zip(types, type_means))
W_pop = sum(p * sum((x - t) ** 2 for x in v) / len(v)
            for (p, v), t in zip(types, type_means))


def quench_mean_distribution(m):
    outcomes = []
    for p, values in types:
        weight = p / len(values) ** m
        for draw in product(values, repeat=m):
            outcomes.append((weight, Fraction(sum(draw), m)))
    return outcomes


def exact_variance(outcomes):
    first = sum(p * x for p, x in outcomes)
    return sum(p * x * x for p, x in outcomes) - first ** 2


for m in range(1, 5):
    assert exact_variance(quench_mean_distribution(m)) == B_pop + W_pop / m
one = quench_mean_distribution(2)
two = [(p * q, (x + y) / 2) for p, x in one for q, y in one]
assert exact_variance(two) == (B_pop + W_pop / 2) / 2

# ---- Completed square: symbolic identity ---------------------------------
b, w, q, s, x = sp.symbols("b w q s x", positive=True)
x_opt = sp.sqrt(q * w / (s * b))
square_form = ((sp.sqrt(b * q) + sp.sqrt(w * s)) ** 2
               + b * s * (x - x_opt) ** 2 / x)
assert sp.simplify(sp.expand((b + w / x) * (q + x * s) - square_form)) == 0

# ---- Optimum and integer rule on random parameters -----------------------
for _ in range(200):
    par = 10.0 ** rng.uniform(-1, 1, 4)
    found = minimize_scalar(
        lambda t: math.log(cost_times_variance(math.exp(t), *par)),
        bounds=(-7, 7), method="bounded", options={"xatol": 1e-9})
    m_found = math.exp(found.x)
    assert abs(m_found / optimal_m(*par) - 1) < 1e-5
    # spending ratio equals ratio of variance contributions
    B_r, W_r, Q_r, S_r = par
    assert abs(m_found * S_r / Q_r / (W_r / m_found / B_r) - 1) < 1e-4
    brute = min(range(1, 200), key=lambda k: cost_times_variance(k, *par))
    assert brute == integer_m(optimal_m(*par) ** 2)

# ---- Worked example -------------------------------------------------------
sd_between, sd_within = 0.10, 0.15
quench_time, md_rate = 30.0, 100.0
hybrid_cost, spacing = 120.0, 1.0
budget = 100000.0
B, W = sd_between ** 2, sd_within ** 2
Q = quench_time * md_rate
S = hybrid_cost + spacing * md_rate
m_opt = optimal_m(B, W, Q, S)
m_int = integer_m(m_opt ** 2)
F_min = (math.sqrt(B * Q) + math.sqrt(W * S)) ** 2
n_int = int(budget // (Q + m_int * S))
se_bound = math.sqrt(F_min / budget)
se_plan = math.sqrt((B + W / m_int) / n_int)

print("INPUTS (rough, chosen)")
print(f"between-quench spread: {sd_between:.2f} eV")
print(f"within-quench spread at 300 K: {sd_within:.2f} eV")
print(f"quench length: {quench_time:.0f} ps")
print(f"dynamics cost: {md_rate:.0f} core-h/ps")
print(f"hybrid calculation: {hybrid_cost:.0f} core-h")
print(f"snapshot spacing: {spacing:.1f} ps")
print(f"budget: {budget:.0f} core-h")
print("OPTIMUM")
print(f"quench cost Q: {Q:.0f} core-h; snapshot cost S: {S:.0f} core-h")
print(f"cost ratio Q/S: {Q/S:.3f}; variance ratio W/B: {W/B:.3f}")
print(f"m_opt squared: {m_opt**2:.2f}; m_opt: {m_opt:.3f}")
print(f"best whole m: {m_int}; quenches n: {n_int}")
print(f"cost of this plan: {n_int*(Q+m_int*S):.0f} core-h")
print(f"spending ratio snapshots/quench at m_opt: {m_opt*S/Q:.3f}")
print(f"minimum of F: {F_min:.3f} eV^2 core-h")
print(f"standard error, continuous bound: {1000*se_bound:.2f} meV")
print(f"standard error, whole-number plan: {1000*se_plan:.2f} meV")
for m in (1, 3, m_int, 12, 20):
    excess = cost_times_variance(m, B, W, Q, S) / F_min - 1
    print(f"excess variance at fixed cost, m={m}: {100*excess:.2f} %")
target = 0.020
n_target = math.ceil((B + W / m_int) / target ** 2)
print(f"target error {1000*target:.0f} meV: {n_target} quenches, "
      f"{n_target*(Q+m_int*S):.0f} core-h")

# ---- Unequal allocations: dynamic programming, up to 40 per quench --------
unit = 20
Qu, Su, Cu = int(Q) // unit, int(S) // unit, int(budget) // unit
assert Qu * unit == Q and Su * unit == S and Cu * unit == budget
max_m = 40
information = [0.0]
for m in range(1, max_m + 1):
    covariance = B * np.ones((m, m)) + W * np.eye(m)
    information.append(float(np.linalg.solve(covariance, np.ones(m)).sum()))
best = [0.0] * (Cu + 1)
choice = [0] * (Cu + 1)
for c in range(1, Cu + 1):
    best[c] = best[c - 1]
    for m in range(1, max_m + 1):
        left = c - Qu - m * Su
        if left < 0:
            break
        value = best[left] + information[m]
        if value > best[c] + 1e-9:
            best[c], choice[c] = value, m
    assert 1 / best[c] >= F_min / (c * unit) if best[c] > 0 else True
plan, c = [], Cu
while c > 0:
    if choice[c] == 0:
        c -= 1
    else:
        plan.append(choice[c])
        c -= Qu + choice[c] * Su
se_mixed = 1 / math.sqrt(best[Cu])
assert se_bound <= se_mixed <= se_plan + 1e-12
print("UNEQUAL ALLOCATION")
print(f"best plan: {len(plan)} quenches, {sum(plan)} snapshots, "
      f"m from {min(plan)} to {max(plan)}")
print(f"its standard error: {1000*se_mixed:.2f} meV")

# ---- Whole campaigns with skewed quench offsets, and a fixed bias ---------
bias = 0.05
trials = 20000
print("SIMULATED CAMPAIGNS")
for m in (1, m_int, 20):
    n = int(budget // (Q + m * S))
    offsets = sd_between * (rng.exponential(size=(trials, n)) - 1)
    thermal = sd_within * rng.standard_normal((trials, n, m)).mean(axis=2)
    error = (offsets + thermal).mean(axis=1)
    predicted = (B + W / m) / n
    assert abs(error.var() / predicted - 1) < 0.05
    rms2 = np.mean((error + bias) ** 2)
    assert abs(rms2 / (predicted + bias ** 2) - 1) < 0.03
    print(f"m={m}, n={n}: simulated {1000*error.std():.2f}, "
          f"formula {1000*math.sqrt(predicted):.2f} meV")

# ---- Pilot estimate of the variance components ----------------------------
n0, m0, cap = 8, 4, 20
data = (sd_between * rng.standard_normal((trials, n0, 1))
        + sd_within * rng.standard_normal((trials, n0, m0)))
var_means = data.mean(axis=2).var(axis=1, ddof=1)
W_est = data.var(axis=2, ddof=1).mean(axis=1)
B_est = var_means - W_est / m0
assert abs(var_means.mean() / (B + W / m0) - 1) < 0.02
assert abs(W_est.mean() / W - 1) < 0.02
assert abs(B_est.mean() / B - 1) < 0.03
m_pilot = np.array([
    min(cap, integer_m(min(Q / S * we / be, cap * (cap + 1))))
    if be > 0 else cap for we, be in zip(W_est, B_est)])
loss = cost_times_variance(m_pilot, B, W, Q, S) / F_min - 1
m_naive = optimal_m(B + W / m0, W, Q, S)
assert m_naive < m_opt
print(f"PILOT: {n0} quenches x {m0} snapshots, m capped at {cap}")
print(f"m_opt if W/m0 is not subtracted: {m_naive:.2f}")
print(f"pilots with B estimate <= 0: {100*np.mean(B_est <= 0):.1f} %")
low, mid, high = np.percentile(m_pilot, [10, 50, 90])
print(f"chosen m, 10/50/90 percentiles: {low:.0f}/{mid:.0f}/{high:.0f}")
print(f"mean excess variance from pilot error: {100*loss.mean():.1f} %")


# ---- Correlated snapshots --------------------------------------------------
def correlated_factor(m, rho):
    """Variance of an m-snapshot mean divided by W."""
    return ((1 + rho) / (1 - rho)
            - 2 * rho * (1 - rho ** m) / (m * (1 - rho) ** 2)) / m


for rho in (0.05, 0.4, 0.9):
    for m in (1, 2, 6, 15):
        idx = np.arange(m)
        direct = (rho ** np.abs(idx[:, None] - idx[None, :])).mean()
        assert abs(direct - correlated_factor(m, rho)) < 1e-11


def correlated_F(m, gap, tau):
    rho = math.exp(-gap / tau)
    return ((B + W * correlated_factor(m, rho))
            * (Q + m * (hybrid_cost + md_rate * gap)))


print("NEGLECTED EFFECTS")
for tau in (0.3, 1.0):
    m_cor = min(range(1, 80), key=lambda k: correlated_F(k, spacing, tau))
    rise = correlated_F(m_int, spacing, tau) / cost_times_variance(
        m_int, B, W, Q, S) - 1
    gaps = np.arange(1, 101) * 0.05
    F_joint, m_joint, gap_joint = min(
        (correlated_F(k, g, tau), k, g) for k in range(1, 80) for g in gaps)
    assert gaps[0] < gap_joint < gaps[-1] and m_joint < 79
    saving = 1 - F_joint / correlated_F(m_int, spacing, tau)
    print(f"correlation time {tau:.1f} ps: neighbour correlation "
          f"{math.exp(-spacing/tau):.3f}")
    print(f"  best m at {spacing:.1f} ps: {m_cor}; "
          f"variance rise at m={m_int}: {100*rise:.2f} %")
    print(f"  joint optimum: m={m_joint}, spacing {gap_joint:.2f} ps, "
          f"saving {100*saving:.2f} %")

# ---- Temperature of use: classical harmonic mode, linear gap coupling ------
kB = constants.k / constants.e
spring, slope = 5.0, 1.0  # eV/angstrom^2, eV/angstrom; ratio is independent


def thermal_gap_variance(T):
    def weight(u):
        return math.exp(-spring * u * u / (2 * kB * T))
    top = quad(lambda u: (slope * u) ** 2 * weight(u), -1.5, 1.5,
               points=[0.0], epsabs=1e-13)[0]
    return top / quad(weight, -1.5, 1.5, points=[0.0], epsabs=1e-13)[0]


T_ref, T_use = 300.0, 400.0
ratio_T = thermal_gap_variance(T_use) / thermal_gap_variance(T_ref)
assert abs(ratio_T - T_use / T_ref) < 1e-6
m_hot = optimal_m(B, W * ratio_T, Q, S)
print(f"at {T_use:.0f} K: within spread {sd_within*math.sqrt(ratio_T):.3f} eV, "
      f"m_opt {m_hot:.2f}, whole m {integer_m(m_hot**2)}")

# ---- Quench-rate bias -------------------------------------------------------
rms = math.sqrt(se_plan ** 2 + bias ** 2)
equal_budget = cost_times_variance(m_int, B, W, Q, S) / bias ** 2
print(f"assumed quench-rate bias: {1000*bias:.0f} meV; "
      f"total rms error: {1000*rms:.1f} meV")
print(f"budget where standard error equals bias (continuous n): {equal_budget:.0f} core-h")

print("tests ok")
```

Output:

```
INPUTS (rough, chosen)
between-quench spread: 0.10 eV
within-quench spread at 300 K: 0.15 eV
quench length: 30 ps
dynamics cost: 100 core-h/ps
hybrid calculation: 120 core-h
snapshot spacing: 1.0 ps
budget: 100000 core-h
OPTIMUM
quench cost Q: 3000 core-h; snapshot cost S: 220 core-h
cost ratio Q/S: 13.636; variance ratio W/B: 2.250
m_opt squared: 30.68; m_opt: 5.539
best whole m: 6; quenches n: 23
cost of this plan: 99360 core-h
spending ratio snapshots/quench at m_opt: 0.406
minimum of F: 59.322 eV^2 core-h
standard error, continuous bound: 24.36 meV
standard error, whole-number plan: 24.45 meV
excess variance at fixed cost, m=1: 76.41 %
excess variance at fixed cost, m=3: 7.97 %
excess variance at fixed cost, m=6: 0.13 %
excess variance at fixed cost, m=12: 12.90 %
excess variance at fixed cost, m=20: 38.78 %
target error 20 meV: 35 quenches, 151200 core-h
UNEQUAL ALLOCATION
best plan: 24 quenches, 127 snapshots, m from 5 to 6
its standard error: 24.39 meV
SIMULATED CAMPAIGNS
m=1, n=31: simulated 32.35, formula 32.38 meV
m=6, n=23: simulated 24.44, formula 24.45 meV
m=20, n=13: simulated 29.40, formula 29.25 meV
PILOT: 8 quenches x 4 snapshots, m capped at 20
m_opt if W/m0 is not subtracted: 4.43
pilots with B estimate <= 0: 8.5 %
chosen m, 10/50/90 percentiles: 4/6/20
mean excess variance from pilot error: 8.1 %
NEGLECTED EFFECTS
correlation time 0.3 ps: neighbour correlation 0.036
  best m at 1.0 ps: 6; variance rise at m=6: 1.67 %
  joint optimum: m=6, spacing 0.75 ps, saving 1.27 %
correlation time 1.0 ps: neighbour correlation 0.368
  best m at 1.0 ps: 7; variance rise at m=6: 23.40 %
  joint optimum: m=5, spacing 1.65 ps, saving 2.74 %
at 400 K: within spread 0.173 eV, m_opt 6.40, whole m 6
assumed quench-rate bias: 50 meV; total rms error: 55.7 meV
budget where standard error equals bias (continuous n): 23760 core-h
tests ok
```
